# Phase-Correct Trenches and Unequal Spaces in Alternating Phase-Shift Masks: verification in Python

```python
"""
Result under test: in an alternating phase-shift mask, a trench whose phase
difference is pi can still transmit less amplitude than its clear neighbour.
The peak imbalance is I_clear-I_etched = 8 Re(A0 conj(A1) exp(i phi)).

A0, A1: transmitted diffraction orders of the double period; phi: defocus phase.
t_clear, t_etched: uniform opening transmissions that reproduce A0 and A1.
Time factor exp(-i omega t); lengths in nm; light travels from quartz to air.
TE has E along the lines; TM has H along the lines.
A Fourier modal solution is checked by a separate finite-difference solution.
"""
import numpy as np
from scipy.optimize import brentq, fsolve

wavelength = 193.4
k0 = 2*np.pi/wavelength
n_quartz = 1.563
n_chrome = 0.84 + 1.65j
eps_quartz = n_quartz**2
eps_chrome = n_chrome**2
period = 1040.0
width = 260.0
chrome_height = 100.0
reduction = 4.0
NA = 0.93
scalar_depth = wavelength/(2*(n_quartz-1))


def toeplitz_profile(background, openings, cell, nmax):
    """Convolution matrix of a piecewise constant profile."""
    m = np.arange(-2*nmax, 2*nmax+1)
    coef = background*(m == 0).astype(complex)
    for value, centre, size in openings:
        coef += ((value-background)*size/cell*np.sinc(m*size/cell)
                 * np.exp(-2j*np.pi*m*centre/cell))
    i = np.arange(2*nmax+1)
    return coef[i[:, None]-i[None, :]+2*nmax]


def forward_root(square):
    root = np.sqrt(np.asarray(square, dtype=complex))
    return np.where(root.real+root.imag < 0, -root, root)


def modal_orders(depth, etched_width=width, undercut=0.0, pol="TE", nmax=30,
                 sine=0.0, scale=1.0, chrome=eps_chrome, clear_width=width):
    """Orders (-1, 0, 1) at the chrome exit for unit incident field."""
    cell = period*scale
    wc, we = clear_width*scale, etched_width*scale
    kx = sine + np.arange(-nmax, nmax+1)*wavelength/cell
    unit = np.eye(len(kx))
    layers = [
        (chrome, [(1.0, 0.0, wc), (1.0, cell/2, we)], chrome_height),
        (eps_quartz, [(1.0, cell/2, we+2*undercut)], depth)]
    air_root = forward_root(1-kx**2)
    admittance = np.diag(air_root)
    transfer = unit.astype(complex)
    for background, openings, height in layers:
        eps = toeplitz_profile(background, openings, cell, nmax)
        if pol == "TE":
            squares, W = np.linalg.eig(eps-np.diag(kx**2))
            gamma = forward_root(squares)
            V = W*gamma
        else:
            inv_open = [(1/v, c, s) for v, c, s in openings]
            inverse_eps = toeplitz_profile(1/background, inv_open, cell, nmax)
            inner = unit-kx[:, None]*np.linalg.inv(eps)*kx[None, :]
            squares, W = np.linalg.eig(np.linalg.solve(inverse_eps, inner))
            gamma = forward_root(squares)
            V = inverse_eps@(W*gamma)
        X = np.exp(1j*gamma*k0*height)
        YW = admittance@W
        R = np.linalg.solve(V+YW, V-YW)
        XRX = X[:, None]*R*X[None, :]
        top_inverse = np.linalg.inv(W@(unit+XRX))
        transfer = transfer@(W@((unit+R)*X[None, :]))@top_inverse
        admittance = V@(unit-XRX)@top_inverse
    quartz_adm = forward_root(eps_quartz-kx**2)
    if pol == "TM":
        quartz_adm = quartz_adm/eps_quartz
    source = np.zeros(len(kx), dtype=complex)
    source[nmax] = 2*quartz_adm[nmax]
    top_field = np.linalg.solve(admittance+np.diag(quartz_adm), source)
    return (transfer@top_field)[nmax-1:nmax+2]


def opening_ratio(orders):
    """Effective t_etched/t_clear for openings of equal width."""
    total = orders[1]*period/width
    difference = np.pi*orders[2]/np.sin(np.pi*width/period)
    return (total-difference)/(total+difference)


def phase_lead(ratio):
    return 180-np.degrees(np.angle(-ratio))


def phase_correct_depth(undercut=0.0):
    return brentq(lambda d: np.angle(-opening_ratio(
        modal_orders(d, undercut=undercut))),
        0.7*scalar_depth, 1.3*scalar_depth, xtol=1e-4)


sin_wafer = reduction*wavelength/period
cos_wafer = np.sqrt(1-sin_wafer**2)
cos_mask = np.sqrt(1-(wavelength/period)**2)


def imbalance(orders, defocus=0.0):
    """(I_clear-I_etched)/(I_clear+I_etched) from the derived formula."""
    A0, A1 = orders[1:]
    phi = k0*defocus*(1-cos_wafer)
    return (4*np.real(A0*np.conj(A1)*np.exp(1j*phi))
            / (abs(A0)**2+4*abs(A1)**2))


def intensity_ratio(orders, factor=1.0):
    side = factor*(orders[0]+orders[2])
    return abs(orders[1]-side)**2/abs(orders[1]+side)**2


def image_imbalance(half_field, defocus):
    """Image a sampled mirror-symmetric exit field by FFT and propagation."""
    field = np.concatenate([half_field, half_field[::-1]])
    n = len(field)
    m = np.fft.fftfreq(n)*n
    spectrum = np.fft.fft(field)/n*np.exp(-1j*np.pi*m/n)
    sine = m*reduction*wavelength/period
    passed = abs(sine) <= NA
    wave = spectrum[passed]*np.exp(
        1j*k0*defocus*np.sqrt(1-sine[passed]**2))
    clear = abs(wave.sum())**2
    etched = abs((wave*np.exp(1j*np.pi*m[passed])).sum())**2
    return (clear-etched)/(clear+etched)


grid_step = 2.0
grid_depth = 172.0


def grid_solution(pol):
    """Half-period finite differences; returns rows and orders 0 and 1."""
    h = grid_step
    nx = round(period/2/h)
    x = (np.arange(nx)+0.5)*h
    clear = x < width/2
    etched = x > period/2-width/2
    quartz_row = np.full(nx, eps_quartz, dtype=complex)
    trench_row = np.where(etched, 1.0, quartz_row)
    chrome_row = np.where(clear | etched, 1.0, eps_chrome)
    air_row = np.ones(nx, dtype=complex)
    rows = ([quartz_row]+[trench_row]*round(grid_depth/h)
            + [chrome_row]*round(chrome_height/h)+[air_row])

    def link(a, b):
        return np.ones(len(a), dtype=complex) if pol == "TE" else 2/(a+b)

    m = np.arange(nx)
    modes = np.cos(np.pi*np.outer(m+0.5, m)/nx)
    modes_inverse = np.linalg.inv(modes)

    def vertical_step(eps):
        c = 1+0.5*(2-2*np.cos(np.pi*m/nx)-(k0*h)**2*eps)
        return c+1j*np.sqrt(1-c**2+0j)

    lam_air, lam_quartz = vertical_step(1.0), vertical_step(eps_quartz)
    D = (modes*lam_air)@modes_inverse
    below = link(air_row, air_row)
    maps = []
    for j in range(len(rows)-1, -1, -1):
        eps = rows[j]
        above = link(eps, rows[j-1] if j else quartz_row)
        lateral = link(eps[:-1], eps[1:])
        diagonal = (k0*h)**2*(eps if pol == "TE" else 1.0)-below-above
        diagonal[:-1] -= lateral
        diagonal[1:] -= lateral
        matrix = below[:, None]*D+np.diag(diagonal)
        matrix += np.diag(lateral, 1)+np.diag(lateral, -1)
        D = -np.linalg.inv(matrix)*above[None, :]
        maps.append(D)
        below = above
    G = (modes*lam_quartz)@modes_inverse
    l0 = lam_quartz[0]
    field = np.linalg.solve(np.eye(nx)-G@D, (1/l0-l0)*np.ones(nx))
    fields = []
    for D in reversed(maps):
        field = D@field
        fields.append(field)
    fields = np.array(fields)
    orders = np.array([np.mean(fields[-1]*modes[:, q])
                       / np.sqrt(lam_air[q]*l0) for q in (0, 1)])
    return fields, orders, l0.imag


print(f"wavelength = {wavelength:.1f} nm; quartz index = {n_quartz:.3f}")
print(f"chrome index = {n_chrome.real:.2f} + {n_chrome.imag:.2f} i")
print(f"mask double period = {period:.0f} nm; opening = {width:.0f} nm")
print(f"chrome height = {chrome_height:.0f} nm; reduction = {reduction:.0f}")
print(f"NA = {NA:.2f}; wafer first-order sine = {sin_wafer:.4f}")
print(f"scalar pi depth = {scalar_depth:.2f} nm")

# Independent field solutions, including complex phases.
te_fields, te_grid, incident_link = grid_solution("TE")
te_modal = modal_orders(grid_depth)
te_error = max(abs(te_grid-te_modal[1:]))/abs(te_modal[2])
_, tm_grid, _ = grid_solution("TM")
tm_modal = modal_orders(grid_depth, pol="TM", nmax=45)
tm_error = max(abs(tm_grid-tm_modal[1:]))/abs(tm_modal[2])
print(f"grid/modal order difference, TE = {100*te_error:.2f} % of |A1|")
print(f"grid/modal order difference, TM = {100*tm_error:.2f} % of |A1|")
# Grid steps and material corners limit agreement; TM gets a looser bound.
assert te_error < 0.02
assert tm_error < 0.05

for z in (0.0, 50.0):
    direct = image_imbalance(te_fields[-1], z)
    formula = imbalance(te_modal, z)
    print(f"image imbalance at {z:.0f} nm: grid {direct:.4f}, "
          f"formula {formula:.4f}")
    assert abs(direct-formula) < 0.02

# Power flow in the trench and in the matching solid-quartz column.
nt = round(grid_depth/grid_step)
nw = round(width/2/grid_step)
power_unit = incident_link*nw
for name, cells, left, sign in (
        ("etched", slice(-nw, None), te_fields.shape[1]-nw-1, -1),
        ("clear", slice(0, nw), nw-1, 1)):
    floor = np.imag(np.conj(te_fields[0, cells])*te_fields[1, cells]).sum()
    mouth = np.imag(np.conj(te_fields[nt, cells])
                    * te_fields[nt+1, cells]).sum()
    wall = sign*np.imag(np.conj(te_fields[1:nt+1, left])
                        * te_fields[1:nt+1, left+1]).sum()
    floor, mouth, wall = np.array([floor, mouth, wall])/power_unit
    print(f"{name} column power / incident: floor in {floor:.4f}, "
          f"sides out {wall:.4f}, mouth out {mouth:.4f}")
    assert abs(floor-wall-mouth) < 1e-7

# A phase error without amplitude loss has no imbalance at best focus.
x_half = (np.arange(round(period/2/grid_step))+0.5)*grid_step
phase_error = 0.2
thin = np.where(x_half < width/2, 1.0+0j, 0.0)
thin[x_half > period/2-width/2] = -np.exp(-1j*phase_error)
thin_values = [image_imbalance(thin, z) for z in (-50.0, 0.0, 50.0)]
print(f"thin mask phase error = {np.degrees(phase_error):.2f} deg")
print("its imbalance at -50, 0, 50 nm = "
      + ", ".join(f"{v+0.0:.4f}" for v in thin_values))
assert abs(thin_values[1]) < 1e-10
assert abs(thin_values[0]+thin_values[2]) < 1e-10
assert abs(thin_values[2]) > 0.01

scalar_orders = modal_orders(scalar_depth)
scalar_ratio = opening_ratio(scalar_orders)
print(f"at scalar depth: amplitude ratio = {abs(scalar_ratio):.4f}, "
      f"phase lead = {phase_lead(scalar_ratio):.2f} deg")
print(f"at scalar depth: I_etched/I_clear = "
      f"{intensity_ratio(scalar_orders):.4f}")

correct_depth = phase_correct_depth()
correct_orders = modal_orders(correct_depth)
correct_ratio = opening_ratio(correct_orders)
A0, A1 = correct_orders[1:]
print(f"phase-correct depth = {correct_depth:.2f} nm; phase lead = "
      f"{phase_lead(correct_ratio):.2f} deg")
print(f"there: amplitude ratio = {abs(correct_ratio):.4f}; "
      f"I_etched/I_clear = {intensity_ratio(correct_orders):.4f}")
print(f"there: |A0| = {abs(A0):.5f}, |A1| = {abs(A1):.5f}, "
      f"A0/A1 = {(A0/A1).real:.5f}")
refined_ratio = opening_ratio(modal_orders(correct_depth, nmax=50))
print(f"change with more Fourier orders = "
      f"{abs(refined_ratio-correct_ratio):.5f}")
assert abs(refined_ratio-correct_ratio) < 0.01
assert abs((A0/A1).imag) < 1e-5
assert abs(correct_ratio) < 0.98

scan = []
for fraction in np.linspace(0.85, 1.15, 7):
    ratio = opening_ratio(modal_orders(fraction*scalar_depth))
    scan.append(abs(ratio))
    print(f"depth {fraction*scalar_depth:.1f} nm: amplitude ratio "
          f"{abs(ratio):.4f}, phase lead {phase_lead(ratio):.2f} deg")
assert max(scan) < 1

# Wide openings dilute edge effects but leave a floor effect unchanged.
losses = []
for scale in (1, 2, 4, 8):
    ratio = opening_ratio(modal_orders(
        scalar_depth, scale=scale, nmax=25+12*scale)
        )
    losses.append(1-abs(ratio))
    print(f"opening {scale*width:.0f} nm: amplitude loss "
          f"{losses[-1]:.4f}, phase lead {phase_lead(ratio):.2f} deg")
assert abs(losses[-1]) < 0.5*losses[0]

# Move only the trench walls under fixed chrome, restoring phase each time.
wall_ratios = []
for undercut in (0.0, 10.0, 20.0, 40.0):
    depth = phase_correct_depth(undercut)
    ratio = opening_ratio(modal_orders(depth, undercut=undercut))
    wall_ratios.append(abs(ratio))
    print(f"undercut {undercut:.0f} nm/side: pi depth {depth:.2f} nm, "
          f"amplitude ratio {abs(ratio):.4f}")
assert max(abs(np.array(wall_ratios)-wall_ratios[0])) > 0.01

# Remove the complex zero order using etched width and depth together.
width_guess = width*(1/abs(correct_ratio)-1)


def zero_order(unknown):
    value = modal_orders(100*unknown[1], etched_width=width+10*unknown[0])[1]
    return [value.real, value.imag]


solution, _, status, message = fsolve(
    zero_order, [width_guess/10, correct_depth/100],
    full_output=True, epsfcn=1e-8)
bias, balanced_depth = 10*solution[0], 100*solution[1]
balanced = modal_orders(balanced_depth, etched_width=width+bias)
print(f"width bias estimate from amplitude = {width_guess:.2f} nm")
print(f"joint cure: bias = {bias:.2f} nm on mask = "
      f"{bias/reduction:.2f} nm at wafer scale")
print(f"joint cure: depth = {balanced_depth:.2f} nm; "
      f"remaining |A0| = {abs(balanced[1]):.1e}")
assert status == 1, message
assert abs(balanced[1]) < 1e-6
for name, orders in (("scalar", scalar_orders),
                     ("phase-correct", correct_orders),
                     ("joint cure", balanced)):
    values = [imbalance(orders, z) for z in (-50.0, 0.0, 50.0)]
    print(f"{name} imbalance at -50, 0, 50 nm = "
          + ", ".join(f"{v:.4f}" for v in values))
balanced_check = modal_orders(balanced_depth, etched_width=width+bias, nmax=50)
assert max(abs(imbalance(balanced_check, z)) for z in (-50, 0, 50)) < 0.02

# Effects omitted from the main image, evaluated on the phase-correct mask.
image_factor = np.sqrt(cos_mask/cos_wafer)
print(f"TE ratio with image obliquity = "
      f"{intensity_ratio(correct_orders, image_factor):.4f}")
tm = modal_orders(correct_depth, pol="TM", nmax=45)
tm_ratio = opening_ratio(tm)
print(f"TM: amplitude ratio = {abs(tm_ratio):.4f}, phase lead = "
      f"{phase_lead(tm_ratio):.2f} deg")
print(f"TM ratio with vector image and obliquity = "
      f"{intensity_ratio(tm, image_factor*cos_wafer):.4f}")
sigma = 0.2
tilted = modal_orders(correct_depth, sine=sigma*NA/reduction)
print(f"TE ratio for tilted source point sigma {sigma:.1f} = "
      f"{intensity_ratio(tilted):.4f}")
leak = modal_orders(0.0, etched_width=0.0, clear_width=0.0)[1]
print(f"half-area chrome leakage / |A0| = {0.5*abs(leak)/abs(A0):.4f}")
for factor in (0.9, 1.1):
    changed = (n_chrome.real+1j*factor*n_chrome.imag)**2
    ratio = opening_ratio(modal_orders(correct_depth, chrome=changed))
    print(f"chrome absorption index x {factor:.1f}: amplitude ratio = "
          f"{abs(ratio):.4f}")

print("done: every assertion held")
```

Printed output:

```
wavelength = 193.4 nm; quartz index = 1.563
chrome index = 0.84 + 1.65 i
mask double period = 1040 nm; opening = 260 nm
chrome height = 100 nm; reduction = 4
NA = 0.93; wafer first-order sine = 0.7438
scalar pi depth = 171.76 nm
grid/modal order difference, TE = 0.26 % of |A1|
grid/modal order difference, TM = 0.16 % of |A1|
image imbalance at 0 nm: grid 0.1246, formula 0.1245
image imbalance at 50 nm: grid 0.0622, formula 0.0629
etched column power / incident: floor in 0.9415, sides out 0.3966, mouth out 0.5450
clear column power / incident: floor in 0.7944, sides out -0.0750, mouth out 0.8694
thin mask phase error = 11.46 deg
its imbalance at -50, 0, 50 nm = 0.0570, 0.0000, -0.0570
at scalar depth: amplitude ratio = 0.7986, phase lead = 188.70 deg
at scalar depth: I_etched/I_clear = 0.7787
phase-correct depth = 164.40 nm; phase lead = 180.00 deg
there: amplitude ratio = 0.8026; I_etched/I_clear = 0.7839
there: |A0| = 0.05482, |A1| = 0.45079, A0/A1 = 0.12160
change with more Fourier orders = 0.00019
depth 146.0 nm: amplitude ratio 0.8236, phase lead 157.33 deg
depth 154.6 nm: amplitude ratio 0.8102, phase lead 168.01 deg
depth 163.2 nm: amplitude ratio 0.8033, phase lead 178.52 deg
depth 171.8 nm: amplitude ratio 0.7986, phase lead 188.70 deg
depth 180.3 nm: amplitude ratio 0.7920, phase lead 198.66 deg
depth 188.9 nm: amplitude ratio 0.7822, phase lead 208.63 deg
depth 197.5 nm: amplitude ratio 0.7702, phase lead 218.82 deg
opening 260 nm: amplitude loss 0.2014, phase lead 188.70 deg
opening 520 nm: amplitude loss 0.1409, phase lead 179.32 deg
opening 1040 nm: amplitude loss 0.0750, phase lead 180.05 deg
opening 2080 nm: amplitude loss 0.0416, phase lead 179.50 deg
undercut 0 nm/side: pi depth 164.40 nm, amplitude ratio 0.8026
undercut 10 nm/side: pi depth 165.59 nm, amplitude ratio 0.8737
undercut 20 nm/side: pi depth 166.04 nm, amplitude ratio 0.9352
undercut 40 nm/side: pi depth 166.81 nm, amplitude ratio 0.9936
width bias estimate from amplitude = 63.93 nm
joint cure: bias = 46.56 nm on mask = 11.64 nm at wafer scale
joint cure: depth = 174.25 nm; remaining |A0| = 1.2e-13
scalar imbalance at -50, 0, 50 nm = 0.1494, 0.1244, 0.0642
phase-correct imbalance at -50, 0, 50 nm = 0.1040, 0.1212, 0.1040
joint cure imbalance at -50, 0, 50 nm = -0.0000, 0.0000, 0.0000
TE ratio with image obliquity = 0.8181
TM: amplitude ratio = 0.6929, phase lead = 175.08 deg
TM ratio with vector image and obliquity = 0.6063
TE ratio for tilted source point sigma 0.2 = 0.7878
half-area chrome leakage / |A0| = 0.0689
chrome absorption index x 0.9: amplitude ratio = 0.7849
chrome absorption index x 1.1: amplitude ratio = 0.8150
done: every assertion held
```
